# First-Order Splitting of 2p± Donor Levels by Unequal Transverse Masses: a program that tests the result

```python
"""
Result under test: the 2p+- pair of a donor in a valley with inverse masses
ax, ay (transverse) and az (heavy axis) splits, to first order in ax-ay, by
    E(2px)-E(2py) = (ax-ay)/(ax+ay) * T_perp = hbar^2 (ax-ay)/(5 a^2),
T_perp = transverse kinetic energy of the axial 2p+- state,
a = transverse radius of an ellipsoidal 2p function (second form variational).
Effective units: hbar = 1, mean transverse inverse mass = 1, e^2/(4 pi eps) = 1.
Axes in 4H-SiC: x = M-K, y = M-L (crystal c axis), z = M-Gamma.
The independent road is a Gaussian-basis diagonalization with all three masses.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize_scalar

# ---------- Gaussian basis: u*exp(-A u^2 - B v^2 - C w^2), lobe along u ----------
EXPONENTS = np.array([(g, g * q, g * p)
                      for g in 0.005 * 2.1 ** np.arange(10)
                      for q in (0.6, 1.0, 1.7)
                      for p in (0.6, 1.0, 1.7, 2.9)])
POWERS = (1.5, 0.5, 0.5)
STEP = 0.3
T_NODES = np.exp(np.arange(-28.0, 12.0, STEP))


def p_levels(inv_mass, coul=(1.0, 1.0, 1.0)):
    """Two lowest levels with a lobe along the first axis; the potential is
    -1/sqrt(sum coul_i x_i^2). Axis order: lobe, other, other."""
    sums = [EXPONENTS[:, i][:, None] + EXPONENTS[:, i][None, :] for i in range(3)]
    prods = [np.outer(EXPONENTS[:, i], EXPONENTS[:, i]) for i in range(3)]
    overlap = np.ones_like(sums[0])
    kinetic = np.zeros_like(sums[0])
    for i in range(3):
        overlap *= (2 * np.sqrt(prods[i]) / sums[i]) ** POWERS[i]
        kinetic += 0.5 * inv_mass[i] * 4 * POWERS[i] * prods[i] / sums[i]
    attraction = np.zeros_like(overlap)
    for t in T_NODES:       # Gaussian integral representation of 1/r
        term = np.full_like(overlap, t * STEP)
        for i in range(3):
            term *= (sums[i] / (sums[i] + coul[i] * t * t)) ** POWERS[i]
        attraction += term
    ham = overlap * (kinetic - 2 / np.sqrt(np.pi) * attraction)
    w, u = np.linalg.eigh(overlap)
    keep = w > 1e-8
    x = u[:, keep] / np.sqrt(w[keep])
    h = x.T @ ham @ x
    return np.linalg.eigvalsh(0.5 * (h + h.T))[:2]


def full_splitting(ax, ay, az, cx=1.0, cy=1.0, cz=1.0):
    return (p_levels((ax, ay, az), (cx, cy, cz))[0]
            - p_levels((ay, ax, az), (cy, cx, cz))[0])


# ---------- ellipsoidal 2p+- function ----------
def shape_integral(beta):
    e = np.sqrt(1 - beta)
    return 1.5 * (np.arcsin(e) / e
                  - (np.arcsin(e) - e * np.sqrt(beta)) / (2 * e ** 3))


def ellipsoid(at, az):
    """Radii a, b and energy for transverse and heavy-axis inverse masses."""
    def energy(beta):
        return -shape_integral(beta) ** 2 / (16 * (0.4 * at + 0.1 * az / beta))
    beta = minimize_scalar(energy, bounds=(0.1, 0.999), method="bounded",
                           options={"xatol": 1e-10}).x
    a = 4 * (0.4 * at + 0.1 * az / beta) / shape_integral(beta)
    return a, a * np.sqrt(beta), energy(beta)


def formula_splitting(ax, ay, az):
    return (ax - ay) / (5 * ellipsoid(0.5 * (ax + ay), az)[0] ** 2)


# ---------- inputs: rough typical values for 4H-SiC ----------
m_x, m_y, m_z = 0.31, 0.33, 0.58
eps_perp, eps_par = 9.7, 10.0
band_gap_12 = 120.0          # meV, second conduction band above the first
density = 1e15               # donors per cm^3

eps = (eps_perp ** 2 * eps_par) ** (1 / 3)
m_t = 2 / (1 / m_x + 1 / m_y)
ax, ay, az = m_t / m_x, m_t / m_y, m_t / m_z
d = (ax - ay) / (ax + ay)
hartree = sc.physical_constants["Hartree energy in eV"][0] * 1e3
bohr = sc.physical_constants["Bohr radius"][0] * 1e9
unit_e = hartree * m_t / eps ** 2      # meV
unit_l = bohr * eps / m_t              # nm
a, b, e_ell = ellipsoid(1.0, az)
t_perp_ell = 0.4 / a ** 2

# ---------- quadrature tests of the ellipsoidal averages ----------
node, weight = np.polynomial.laguerre.laggauss(20)
mu, wmu = np.polynomial.legendre.leggauss(30)
phi = 2 * np.pi * np.arange(16) / 16
S, MU, PHI = np.meshgrid(node / 2, mu, phi, indexing="ij")
# the factor exp(-2s) of every squared function is carried by the weights
WT = weight[:, None, None] * wmu[None, :, None] * np.ones(16) * S ** 2
X = S * np.sqrt(1 - MU ** 2) * np.cos(PHI)
Y = S * np.sqrt(1 - MU ** 2) * np.sin(PHI)
Z = S * MU
norm = np.sum(WT * (X ** 2 + Y ** 2))
psi = [X + 1j * Y, X - 1j * Y]
dx = [(1 - f * X / S) / a for f in psi]
dy = [(s * 1j - f * Y / S) / a for f, s in zip(psi, (1, -1))]
dz = -psi[0] * Z / S / b
W = np.array([[(ax - ay) / 4 * np.sum(WT * (dx[i].conj() * dx[j]
               - dy[i].conj() * dy[j])) / norm for j in (0, 1)] for i in (0, 1)])
w_eig, w_vec = np.linalg.eigh(W)
assert abs(W[0, 0]) < 1e-10 and abs(W[1, 1]) < 1e-10
assert abs((w_eig[1] - w_eig[0]) / ((ax - ay) / (5 * a * a)) - 1) < 1e-8
upper = w_vec[0, 1] * psi[0] + w_vec[1, 1] * psi[1]     # must be the x lobe
assert np.sum(WT * abs(upper) ** 2 * (X ** 2 - Y ** 2)) > 0
k_rho2 = np.sum(WT * (abs(dx[0]) ** 2 + abs(dy[0]) ** 2)) / norm
k_z2 = np.sum(WT * abs(dz) ** 2) / norm
assert abs(k_rho2 * a * a - 0.8) < 1e-9 and abs(k_z2 * b * b - 0.2) < 1e-9
inv_r = np.sum(WT * abs(psi[0]) ** 2
               / np.sqrt(a * a * (X ** 2 + Y ** 2) + b * b * Z ** 2)) / norm
assert abs(inv_r / (shape_integral(b * b / a / a) / (2 * a)) - 1) < 1e-8
assert abs(0.5 * k_rho2 + 0.5 * az * k_z2 - inv_r - e_ell) < 1e-8
# averages for the estimates of neglected effects, lengths in units of a
n1 = np.sum(WT * X ** 2)
size_diff = np.sum(WT * X ** 2 * (X ** 2 - Y ** 2)) / n1
assert abs(size_diff - 3) < 1e-8
fyy_y = -3 * Y / S + Y ** 3 / S ** 2 + Y ** 3 / S ** 3
fyy_x = X * (-1 / S + Y ** 2 / S ** 2 + Y ** 2 / S ** 3)
quartic_diff = np.sum(WT * (fyy_y ** 2 - fyy_x ** 2)) / n1
assert abs(quartic_diff - 0.8) < 1e-8

# ---------- diagonalization tests ----------
hyd = p_levels((1, 1, 1))
assert abs(hyd[0] + 1 / 8) < 2e-5 and abs(hyd[1] + 1 / 18) < 5e-4
sphere_num = full_splitting(1.03, 0.97, 1.0)
assert abs(sphere_num / (0.06 / 20) - 1) < 3e-3   # Ry* is half an energy unit

axial = p_levels((1, 1, az))
h = 0.01
t_perp_num = (p_levels((1 + h, 1 + h, az))[0]
              - p_levels((1 - h, 1 - h, az))[0]) / (2 * h)
t_perp_hf = (ellipsoid(1 + h, az)[2] - ellipsoid(1 - h, az)[2]) / (2 * h)
assert abs(t_perp_hf / t_perp_ell - 1) < 1e-3     # finite-difference error h^2
split_full = full_splitting(ax, ay, az)
split_first = d * t_perp_num
split_ell = formula_splitting(ax, ay, az)
assert split_full > 0
assert abs(split_full / split_first - 1) < 3e-3
assert abs(split_ell / split_full - 1) < 0.02     # variational function
assert e_ell > axial[0] - 1e-5 and abs(e_ell / axial[0] - 1) < 0.01
big = 0.2
split_big = full_splitting(1 + big, 1 - big, az)
err_big = split_big / (big * t_perp_num) - 1
assert abs(err_big) < 0.05
level_2p0 = p_levels((az, ax, ay))[0]
assert level_2p0 < axial[0]

# ---------- dielectric anisotropy: direct potential against rescaled masses ----
cx, cy, cz = eps / eps_perp, eps / eps_par, eps / eps_perp
split_diel = full_splitting(ax, ay, az, cx, cy, cz)
split_map = full_splitting(ax * cx, ay * cy, az * cz)
split_diel_formula = formula_splitting(ax * cx, ay * cy, az * cz)
assert abs(split_diel / split_map - 1) < 3e-3
assert abs(split_diel_formula / split_diel - 1) < 0.02

# ---------- other neglected effects ----------
m_y2 = m_y - 0.01
m_t2 = 2 / (1 / m_x + 1 / m_y2)
split_m = (formula_splitting(m_t2 / m_x, m_t2 / m_y2, m_t2 / m_z)
           * hartree * m_t2 / eps ** 2)
k_energy = 0.5 * ay / a ** 2 * unit_e
nonpar = quartic_diff * k_energy ** 2 / band_gap_12
spacing = (3 / (4 * np.pi * density)) ** (1 / 3) * 1e7
coulomb = unit_e * unit_l
quadrupole = 1.5 * size_diff * (a * unit_l) ** 2 * coulomb / spacing ** 3
kt = sc.k / sc.e * 1e3
to_cm = 1e-3 * sc.e / (sc.h * sc.c) / 100


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("INPUTS (rough 4H-SiC values)")
show("mass x, M-K", m_x, "m0", 2)
show("mass y, M-L (c axis)", m_y, "m0", 2)
show("mass z, M-Gamma", m_z, "m0", 2)
show("permittivity across c", eps_perp, "", 1)
show("permittivity along c", eps_par, "", 1)
show("geometric-mean permittivity", eps, "", 3)
print("AXIAL PROBLEM")
show("inverse mass x", 1 / m_x, "1/m0")
show("inverse mass y", 1 / m_y, "1/m0")
show("mean transverse mass m_t", m_t, "m0", 5)
show("(ax-ay)/(ax+ay)", d, "", 5)
show("m_t/m_z", az, "")
show("effective Bohr radius", unit_l, "nm", 3)
show("effective Rydberg", unit_e / 2, "meV", 3)
show("beta = b^2/a^2", b * b / a / a)
show("shape integral I(beta)", shape_integral(b * b / a / a), "", 5)
show("radius a", a * unit_l, "nm", 3)
show("radius b", b * unit_l, "nm", 3)
show("2p+- binding, ellipsoid", -e_ell * unit_e, "meV", 3)
show("2p+- binding, diagonalized", -axial[0] * unit_e, "meV", 3)
show("T_perp, ellipsoid", t_perp_ell * unit_e, "meV", 3)
show("T_perp, diagonalized", t_perp_num * unit_e, "meV", 3)
print("SPLITTING E(2px)-E(2py)")
show("spherical formula with m_t", d * unit_e / 10, "meV")
show("ellipsoid formula", split_ell * unit_e, "meV")
show("first order, diagonalized T_perp", split_first * unit_e, "meV")
show("full three-mass diagonalization", split_full * unit_e, "meV")
show("same, converted", split_full * unit_e * to_cm, "cm^-1", 2)
show("full/first order - 1 at mass contrast 0.2", 100 * err_big, "%", 2)
show("2p0 below mean 2p+-", (axial[0] - level_2p0) * unit_e, "meV", 2)
show("next coupled level above 2p+-", (axial[1] - axial[0]) * unit_e, "meV", 2)
print("NEGLECTED EFFECTS")
show("splitting with anisotropic permittivity, full", split_diel * unit_e, "meV")
show("same, ellipsoid formula", split_diel_formula * unit_e, "meV")
show("isotropic splitting if mass y is 0.01 lower", split_m, "meV")
show("second band above first (rough)", band_gap_12, "meV", 0)
show("nonparabolicity, crude scale", nonpar, "meV", 2)
print(f"donor density: {density:.0e} cm^-3")
show("mean-spacing radius", spacing, "nm", 1)
show("ionized-neighbour quadrupole splitting", quadrupole, "meV", 3)
show("kT at 10 K", kt * 10, "meV", 2)
show("kT at 300 K", kt * 300, "meV", 1)
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS (rough 4H-SiC values)
mass x, M-K: 0.31 m0
mass y, M-L (c axis): 0.33 m0
mass z, M-Gamma: 0.58 m0
permittivity across c: 9.7
permittivity along c: 10.0
geometric-mean permittivity: 9.799
AXIAL PROBLEM
inverse mass x: 3.2258 1/m0
inverse mass y: 3.0303 1/m0
mean transverse mass m_t: 0.31969 m0
(ax-ay)/(ax+ay): 0.03125
m_t/m_z: 0.5512
effective Bohr radius: 1.622 nm
effective Rydberg: 45.299 meV
beta = b^2/a^2: 0.6870
shape integral I(beta): 1.03500
radius a: 3.010 nm
radius b: 2.495 nm
2p+- binding, ellipsoid: 12.631 meV
2p+- binding, diagonalized: 12.633 meV
T_perp, ellipsoid: 10.521 meV
T_perp, diagonalized: 10.516 meV
SPLITTING E(2px)-E(2py)
spherical formula with m_t: 0.2831 meV
ellipsoid formula: 0.3288 meV
first order, diagonalized T_perp: 0.3286 meV
full three-mass diagonalization: 0.3288 meV
same, converted: 2.65 cm^-1
full/first order - 1 at mass contrast 0.2: 2.51 %
2p0 below mean 2p+-: 3.31 meV
next coupled level above 2p+-: 6.96 meV
NEGLECTED EFFECTS
splitting with anisotropic permittivity, full: 0.4897 meV
same, ellipsoid formula: 0.4893 meV
isotropic splitting if mass y is 0.01 lower: 0.1651 meV
second band above first (rough): 120 meV
nonparabolicity, crude scale: 1.08 meV
donor density: 1e+15 cm^-3
mean-spacing radius: 62.0 nm
ionized-neighbour quadrupole splitting: 0.025 meV
kT at 10 K: 0.86 meV
kT at 300 K: 25.9 meV
ALL CHECKS PASSED
```
